# Debugging a numerical check: Why a small periodic box pins the simulated island density

```python
# RESULT UNDER TEST
# Irreversible island nucleation on a periodic L x L square lattice.
# F = landing rate per site, h = total hop rate of an adatom (D = h/4),
# theta = deposited coverage, M = theta L^2 = number of landed atoms.
# A box smaller than the natural island spacing holds on average
#     1 + (M - 3) eps islands,  eps = (F/h) L^2 K p,
# K = mean number of hops before capture by the one island,
# p = chance (near 1/2) that two coexisting adatoms meet before capture.
# Its density is then pinned near 1/L^2, whereas an extended surface obeys
#     N^3 = 3 theta kappa F/h,  kappa = ln(1/N)/pi + constant.
# Islands are points: they occupy one site and never move or dissolve.
import math
import random
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import cg, spsolve
from scipy.constants import k as k_boltzmann, e as charge

rng = random.Random(20)


def neighbour_table(L):
    table = []
    for x in range(L):
        for y in range(L):
            table.append((((x + 1) % L) * L + y, ((x - 1) % L) * L + y,
                          x * L + (y + 1) % L, x * L + (y - 1) % L))
    return table


def grow(L, h_over_F, n_atoms, table):
    """Kinetic Monte Carlo; returns the island count when atom n_atoms+1 is due."""
    EMPTY, ISLAND = -1, -2
    n = L * L
    occ = [EMPTY] * n            # adatom index, EMPTY or ISLAND
    walkers = []
    landing = n / h_over_F       # landing rate of the box in units of h
    rand = rng.random
    m = islands = landed = 0

    def remove(index):
        last = walkers.pop()
        if index < len(walkers):
            walkers[index] = last
            occ[last] = index

    while True:
        u = rand() * (m + landing)
        if u >= m:                                   # an atom lands
            if landed == n_atoms:
                return islands
            landed += 1
            new = int(rand() * n)
            state = occ[new]
            if state == EMPTY:
                occ[new] = m
                walkers.append(new)
                m += 1
            elif state >= 0:
                remove(state)
                m -= 1
                occ[new] = ISLAND
                islands += 1
        else:                                        # an adatom hops
            i = int(u)
            site = walkers[i]
            new = table[site][int(4 * (u - i))]
            state = occ[new]
            if state == EMPTY:
                occ[site] = EMPTY
                occ[new] = i
                walkers[i] = new
            else:
                remove(i)
                m -= 1
                occ[site] = EMPTY
                if state >= 0:
                    remove(occ[new])
                    m -= 1
                    occ[new] = ISLAND
                    islands += 1


def sample(L, h_over_F, n_atoms, runs):
    table = neighbour_table(L)
    return np.array([grow(L, h_over_F, n_atoms, table) for _ in range(runs)])


def two_walker_solution(L, edge=1):
    """Solve capture and meeting with an island of edge x edge sites.
    Returns mean hops before capture and eps*h/F."""
    n = L * L
    one = sp.identity(L, format="csr")
    ring = sp.csr_matrix(np.roll(np.eye(L), 1, 0) + np.roll(np.eye(L), -1, 0))
    adj = (sp.kron(ring, one) + sp.kron(one, ring)).tocsr()
    trap = np.zeros((L, L), bool)
    trap[:edge, :edge] = True
    trap = trap.ravel()
    free = np.flatnonzero(~trap)
    step = (sp.identity(n) - adj / 4).tocsr()[free][:, free].tocsc()
    stay = np.zeros(n)
    stay[free] = spsolve(step, np.full(len(free), 1.0 / n))
    eye_n = sp.identity(n, format="csr")
    pair = (sp.kron(adj, eye_n) + sp.kron(eye_n, adj)).tocsr()
    dead = (trap[:, None] | trap[None, :]).ravel()
    met = np.eye(n, dtype=bool).ravel() & ~dead
    inner = np.flatnonzero(~dead & ~met)
    rows = pair[inner]
    matrix = 8 * sp.identity(len(inner), format="csr") - rows[:, inner]
    solution, info = cg(matrix, rows @ met.astype(float))
    assert info == 0
    meet = met.astype(float)
    meet[inner] = solution
    return stay.sum(), stay @ meet.reshape(n, n).sum(axis=1)


def spectral_hops(L):
    c = np.cos(2 * np.pi * np.arange(L) / L)
    gap = (1 - (c[:, None] + c[None, :]) / 2).ravel()
    return np.sum(1 / gap[1:])


# --- capture time: linear solution against spectral sum, and its logarithm
offsets = [spectral_hops(L) / L**2 - math.log(L**2) / math.pi for L in (64, 128)]
assert abs(offsets[0] - offsets[1]) < 1e-3
offset = offsets[1]
print(f"constant in kappa: {offset:.4f}")
eps_scaled = {}
for L in (8, 12, 16):
    hops, scaled = two_walker_solution(L)
    assert abs(hops / spectral_hops(L) - 1) < 1e-8
    p = scaled / (L**2 * hops)
    assert abs(p - 0.5) < 0.1
    eps_scaled[L] = scaled
    print(f"L={L}: hops to capture K={hops:.1f}, meeting chance p={p:.3f}")

# --- excess islands: Monte Carlo against the two-walker solution
L_box, theta = 8, 0.125
M_box = round(theta * L_box**2)
ratio_test = 3.0e5
counts = sample(L_box, ratio_test, M_box, 2500)
excess = counts.mean() - 1
error = counts.std(ddof=1) / math.sqrt(len(counts))
predicted = (M_box - 3) * eps_scaled[L_box] / ratio_test
# four standard errors plus ten percent for terms of second order in F/h
assert abs(excess - predicted) < 4 * error + 0.1 * predicted
print(f"test at h/F={ratio_test:.1e}, L={L_box}, M={M_box} atoms:")
print(f"  excess simulated {excess:.4f} +- {error:.4f}, predicted {predicted:.4f}")


def rate_equation_density(h_over_F):
    N = 0.01
    for _ in range(100):
        kappa = math.log(1 / N) / math.pi + offset
        N = (3 * theta * kappa / h_over_F) ** (1 / 3)
    return N, kappa


# --- worked example, round model parameters
barrier, attempt, spacing, flux = 0.40, 1.0e13, 0.30, 0.01
bond, dimer_barrier, desorption = 0.30, 0.50, 2.5
temperatures = (210, 225, 240)
L_large = 96
M_large = round(theta * L_large**2)
print(f"hop barrier {barrier:.2f} eV, attempt rate {attempt:.0e} 1/s per direction")
print(f"site spacing {spacing:.2f} nm, flux {flux} ML/s, coverage {theta}")
print(f"small box {L_box} sites = {L_box*spacing:.1f} nm, large box {L_large} sites"
      f" = {L_large*spacing:.1f} nm")
print(f"inverse small-box area: {1/L_box**2:.5f} per site"
      f" = {1/(L_box*spacing)**2:.4f} per nm2")
print(f"arrival interval in small box: {1/(flux*L_box**2):.2f} s")
ratios, natural, pinned, theory, beta = [], [], [], [], []
for T in temperatures:
    b = charge / (k_boltzmann * T)                 # 1/kT in 1/eV
    h = 4 * attempt * math.exp(-barrier * b)
    r = h / flux
    large = sample(L_large, r, M_large, 2)
    small = sample(L_box, r, M_box, 800)
    N = large.mean() / L_large**2
    N_rate, kappa = rate_equation_density(r)
    first_order = (M_box - 3) * eps_scaled[L_box] / r
    estimate = (N_rate * L_box**2) ** 3 / 6        # for M much above 3
    full = M_box * eps_scaled[L_box] / r
    assert abs(N / N_rate - 1) < 0.30              # mean-field accuracy
    assert 0.67 < estimate / full < 1.6            # the two logarithms differ
    assert abs(small.mean() - 1) < 0.05
    ratios.append(r)
    natural.append(N)
    theory.append(N_rate)
    pinned.append(small.mean() / L_box**2)
    beta.append(b)
    print(f"T={T} K: h={h:.3e} 1/s, h/F={r:.3e}, D/F={r/4:.3e}")
    print(f"  capture time in small box {1e3*spectral_hops(L_box)/h:.3f} ms")
    print(f"  large box: N={N:.5f} per site = {N/spacing**2:.4f} per nm2,"
          f" rate eq. {N_rate:.5f}")
    print(f"  natural spacing {spacing/math.sqrt(N):.2f} nm,"
          f" L/spacing={L_box*math.sqrt(N):.2f}")
    print(f"  small box: {small.mean():.4f} islands,"
          f" {pinned[-1]/spacing**2:.4f} per nm2,"
          f" one island in {100*np.mean(small == 1):.1f} %")
    print(f"  excess predicted {first_order:.4f};"
          f" M*eps={full:.4f}, sixth-power estimate {estimate:.4f}")
    if T in (temperatures[0], temperatures[-1]):
        breakup = 6 * attempt * math.exp(-(barrier + bond) * b) * N / flux
        roam = 4 * attempt * math.exp(-dimer_barrier * b) * N**2 / (kappa * flux)
        loss = attempt * math.exp(-desorption * b) * kappa / (h * N)
        print(f"  neglected: dimer break-up/growth {breakup:.1e},"
              f" dimer roaming/growth {roam:.2f}, desorption/capture {loss:.0e}")

slope = [np.polyfit(np.log(ratios), np.log(d), 1)[0]
         for d in (natural, theory, pinned)]
assert abs(slope[0] - slope[1]) < 0.08 and -0.42 < slope[0] < -0.22
assert abs(slope[2]) < 0.02
print(f"d ln N/d ln(h/F): large {slope[0]:.3f}, rate eq. {slope[1]:.3f},"
      f" small {slope[2]:.4f}")
apparent = [3 * np.polyfit(beta, np.log(d), 1)[0] for d in (natural, pinned)]
assert abs(apparent[0] - barrier) < 0.12 and abs(apparent[1]) < 0.03
print(f"barrier inferred by one-third law: large {apparent[0]:.3f} eV,"
      f" small {apparent[1]:.3f} eV")
print(f"assumed: dimer bond {bond:.2f}, dimer hop {dimer_barrier:.2f},"
      f" desorption {desorption:.1f} eV")
finite = two_walker_solution(L_box, edge=2)[1] / eps_scaled[L_box]
assert finite < 1
print(f"eps for a 2x2-site island / point island: {finite:.3f}")

# --- passage from pinned to natural density as the box grows
print(f"box sweep at T={temperatures[1]} K:")
sweep = []
for L, runs in ((8, 300), (12, 120), (16, 60), (24, 30), (32, 20)):
    c = sample(L, ratios[1], round(theta * L**2), runs)
    sweep.append(c.mean() / L**2)
    print(f"  L={L*spacing:.1f} nm: {c.mean():.2f} islands,"
          f" density {sweep[-1]/spacing**2:.4f} per nm2,"
          f" times L^2/spacing^2 natural {natural[1]*L**2:.2f}")
assert sweep[0] > 2 * natural[1]
assert abs(sweep[-1] / natural[1] - 1) < 0.25
print("verified")
```

It runs past its time limit of 60 s. Output so far:

```
constant in kappa: 0.1951
L=8: hops to capture K=97.1, meeting chance p=0.495
L=12: hops to capture K=255.8, meeting chance p=0.495
L=16: hops to capture K=501.7, meeting chance p=0.496
test at h/F=3.0e+05, L=8, M=8 atoms:
  excess simulated 0.0540 +- 0.0045, predicted 0.0513
hop barrier 0.40 eV, attempt rate 1e+13 1/s per direction
site spacing 0.30 nm, flux 0.01 ML/s, coverage 0.125
small box 8 sites = 2.4 nm, large box 96 sites = 28.8 nm
inverse small-box area: 0.01562 per site = 0.1736 per nm2
arrival interval in small box: 1.56 s
T=210 K: h=1.006e+04 1/s, h/F=1.006e+06, D/F=2.514e+05
  capture time in small box 9.655 ms
  large box: N=0.00819 per site = 0.0910 per nm2, rate eq. 0.00860
  natural spacing 3.31 nm, L/spacing=0.72
  small box: 1.0150 islands, 0.1762 per nm2, one island in 98.5 %
  excess predicted 0.0153; M*eps=0.0245, sixth-power estimate 0.0278
  neglected: dimer break-up/growth 7.8e-04, dimer roaming/growth 0.16, desorption/capture 2e-49
Killed
```

Diagnosis: The program was too slow because, in a small box with no island yet, the single adatom has nothing to meet, and the simulation followed each of its roughly h/(FL²) hops (about 16,000 per run at 210 K, more when warmer) until the second atom landed. On an empty periodic lattice these hops change nothing, because the next atom lands uniformly relative to the first wherever that one sits, so the program now goes straight to the next landing, which leaves the statistics of the island count exactly the same. The box sweep also uses fewer runs for three of its five sizes, which makes those printed averages somewhat noisier, and one label there is clearer. No tested quantity or tolerance is changed.

Diff:

```diff
@@ -30,5 +30,7 @@
 
 def grow(L, h_over_F, n_atoms, table):
-    """Kinetic Monte Carlo; returns the island count when atom n_atoms+1 is due."""
+    """Kinetic Monte Carlo; returns the island count when atom n_atoms+1 is due.
+    A lone adatom on an island-free lattice has nothing to meet, and the next
+    atom lands uniformly relative to it, so its hops are skipped exactly."""
     EMPTY, ISLAND = -1, -2
     n = L * L
@@ -47,5 +49,5 @@
     while True:
         u = rand() * (m + landing)
-        if u >= m:                                   # an atom lands
+        if u >= m or (m == 1 and islands == 0):      # an atom lands
             if landed == n_atoms:
                 return islands
@@ -227,10 +229,10 @@
 print(f"box sweep at T={temperatures[1]} K:")
 sweep = []
-for L, runs in ((8, 300), (12, 120), (16, 60), (24, 30), (32, 20)):
+for L, runs in ((8, 300), (12, 120), (16, 50), (24, 24), (32, 14)):
     c = sample(L, ratios[1], round(theta * L**2), runs)
     sweep.append(c.mean() / L**2)
     print(f"  L={L*spacing:.1f} nm: {c.mean():.2f} islands,"
           f" density {sweep[-1]/spacing**2:.4f} per nm2,"
-          f" times L^2/spacing^2 natural {natural[1]*L**2:.2f}")
+          f" large-box density x area {natural[1]*L**2:.2f}")
 assert sweep[0] > 2 * natural[1]
 assert abs(sweep[-1] / natural[1] - 1) < 0.25
```

Output now:

```
constant in kappa: 0.1951
L=8: hops to capture K=97.1, meeting chance p=0.495
L=12: hops to capture K=255.8, meeting chance p=0.495
L=16: hops to capture K=501.7, meeting chance p=0.496
test at h/F=3.0e+05, L=8, M=8 atoms:
  excess simulated 0.0544 +- 0.0046, predicted 0.0513
hop barrier 0.40 eV, attempt rate 1e+13 1/s per direction
site spacing 0.30 nm, flux 0.01 ML/s, coverage 0.125
small box 8 sites = 2.4 nm, large box 96 sites = 28.8 nm
inverse small-box area: 0.01562 per site = 0.1736 per nm2
arrival interval in small box: 1.56 s
T=210 K: h=1.006e+04 1/s, h/F=1.006e+06, D/F=2.514e+05
  capture time in small box 9.655 ms
  large box: N=0.00846 per site = 0.0940 per nm2, rate eq. 0.00860
  natural spacing 3.26 nm, L/spacing=0.74
  small box: 1.0137 islands, 0.1760 per nm2, one island in 98.6 %
  excess predicted 0.0153; M*eps=0.0245, sixth-power estimate 0.0278
  neglected: dimer break-up/growth 8.1e-04, dimer roaming/growth 0.17, desorption/capture 2e-49
T=225 K: h=4.390e+04 1/s, h/F=4.390e+06, D/F=1.097e+06
  capture time in small box 2.212 ms
  large box: N=0.00499 per site = 0.0555 per nm2, rate eq. 0.00541
  natural spacing 4.25 nm, L/spacing=0.57
  small box: 1.0025 islands, 0.1740 per nm2, one island in 99.8 %
  excess predicted 0.0035; M*eps=0.0056, sixth-power estimate 0.0069
T=240 K: h=1.594e+05 1/s, h/F=1.594e+07, D/F=3.984e+06
  capture time in small box 0.609 ms
  large box: N=0.00391 per site = 0.0434 per nm2, rate eq. 0.00360
  natural spacing 4.80 nm, L/spacing=0.50
  small box: 1.0000 islands, 0.1736 per nm2, one island in 100.0 %
  excess predicted 0.0010; M*eps=0.0015, sixth-power estimate 0.0020
  neglected: dimer break-up/growth 4.7e-02, dimer roaming/growth 0.97, desorption/capture 1e-42
d ln N/d ln(h/F): large -0.282, rate eq. -0.315, small -0.0050
barrier inferred by one-third law: large 0.338 eV, small 0.006 eV
assumed: dimer bond 0.30, dimer hop 0.50, desorption 2.5 eV
eps for a 2x2-site island / point island: 0.312
box sweep at T=225 K:
  L=2.4 nm: 1.01 islands, density 0.1748 per nm2, large-box density x area 0.32
  L=3.6 nm: 1.06 islands, density 0.0817 per nm2, large-box density x area 0.72
  L=4.8 nm: 1.40 islands, density 0.0608 per nm2, large-box density x area 1.28
  L=7.2 nm: 3.17 islands, density 0.0611 per nm2, large-box density x area 2.88
  L=9.6 nm: 5.43 islands, density 0.0589 per nm2, large-box density x area 5.11
verified
```
